# Why Cooled GaN Films Crack on Silicon but Not on Sapphire: test program

```python
# RESULT UNDER TEST: a film relaxed at growth and cooled by dT on a thick
# substrate has stress M_f*(alpha_f-alpha_s)*dT (tension positive).
# Tension drives channel cracks with G = Z*stress^2*h/Ep_f; compression
# closes them. GaN is thus in tension on Si and in compression on sapphire.
# E, nu: Young modulus, Poisson ratio; M = E/(1-nu); Ep = E/(1-nu^2)
# h, H: film and substrate thickness; alpha: mean in-plane expansion, used at
# every temperature, so the temperature where the limit is reached is rough
# Z: dimensionless driving factor for a crack that ends at the interface;
# one that also cuts into softer silicon can run in a somewhat thinner film
# Gamma: fracture energy
import numpy as np
from numpy.polynomial import Polynomial
from scipy.linalg import eigh, cholesky, solve_triangular
from scipy.optimize import brentq, nnls
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

# Rough typical values: E (GPa), nu, mean expansion (1/K), lattice period (nm)
GAN = dict(E=320.0, nu=0.32, alpha=5.6e-6, a=0.3189)
SI = dict(E=169.0, nu=0.262, alpha=3.8e-6, a=0.5431 / np.sqrt(2))
SAPPHIRE = dict(E=430.0, nu=0.28, alpha=7.5e-6, a=0.4758 / np.sqrt(3))
T_GROWTH, T_ROOM = 1050.0, 25.0       # Celsius
FILM_UM, SI_UM, SAPPHIRE_UM = 2.0, 675.0, 430.0
GAMMA = 4.0                           # J/m^2
DT = T_GROWTH - T_ROOM


def biaxial(m):
    return m["E"] / (1 - m["nu"])


def plane_strain(m):
    return m["E"] / (1 - m["nu"]**2)


def lame(m):
    lam = m["E"] * m["nu"] / ((1 + m["nu"]) * (1 - 2 * m["nu"]))
    return lam, m["E"] / (2 * (1 + m["nu"]))


# Moduli from the three-dimensional stiffness with zero normal stress
for mat in (GAN, SI, SAPPHIRE):
    lam, mu = lame(mat)
    stiff = lam * np.ones((3, 3)) + 2 * mu * np.eye(3)
    for strain_xy, expected in (((1, 1), biaxial(mat)),
                                ((1, 0), plane_strain(mat))):
        ezz = -(stiff[2, :2] @ np.array(strain_xy)) / stiff[2, 2]
        sxx = stiff[0] @ np.array([*strain_xy, ezz])
        assert abs(sxx / expected - 1) < 1e-12


def graded(length, first=0.002, ratio=1.12):
    n = int(np.ceil(np.log(1 + length * (ratio - 1) / first) / np.log(ratio)))
    steps = ratio**np.arange(n)
    return np.concatenate(([0.0], np.cumsum(steps))) * length / steps.sum()


def crack_compliance(film, sub, surface_roller=False, size=100.0):
    """Plane-strain finite elements: crack through a film of unit thickness.
    Returns depths, nodal load weights and half-opening compliance (1/GPa)."""
    x = np.concatenate((1 - graded(1.0)[::-1], 1 + graded(size)[1:]))
    y = graded(size)
    nx, ny = len(x), len(y)
    tip = len(graded(1.0)) - 1
    i, j = [q.ravel() for q in np.meshgrid(np.arange(nx - 1),
                                           np.arange(ny - 1), indexing="ij")]
    dx, dy = np.diff(x)[i], np.diff(y)[j]
    nodes = np.stack((i * ny + j, (i + 1) * ny + j,
                      (i + 1) * ny + j + 1, i * ny + j + 1), axis=1)
    dofs = np.stack((2 * nodes, 2 * nodes + 1), axis=2).reshape(len(i), 8)
    elastic = []
    for mat in (film, sub):
        lam, mu = lame(mat)
        elastic.append([[lam + 2 * mu, lam, 0], [lam, lam + 2 * mu, 0],
                        [0, 0, mu]])
    elastic = np.array(elastic)[(i >= tip).astype(int)]
    sx, sy = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
    ke = np.zeros((len(i), 8, 8))
    for gx in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        for gy in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            nx_der = sx * (1 + sy * gy) / 4 * (2 / dx)[:, None]
            ny_der = sy * (1 + sx * gx) / 4 * (2 / dy)[:, None]
            b = np.zeros((len(i), 3, 8))
            b[:, 0, 0::2] = nx_der
            b[:, 1, 1::2] = ny_der
            b[:, 2, 0::2] = ny_der
            b[:, 2, 1::2] = nx_der
            ke += (b.transpose(0, 2, 1) @ elastic @ b
                   * (dx * dy / 4)[:, None, None])
    total = 2 * nx * ny
    k = coo_matrix((ke.ravel(), (np.repeat(dofs, 8, axis=1).ravel(),
                                np.tile(dofs, (1, 8)).ravel())),
                   shape=(total, total)).tocsr()
    free = np.ones(total, bool)
    free[2 * np.arange(tip, nx) * ny + 1] = False   # symmetry below the crack
    if surface_roller:
        free[2 * np.arange(ny)] = False
    else:
        free[2 * (nx - 1) * ny] = False             # stops rigid translation
    index = np.flatnonzero(free)
    lookup = np.full(total, -1)
    lookup[index] = np.arange(len(index))
    face = lookup[2 * np.arange(tip) * ny + 1]
    loads = np.zeros((len(index), tip))
    loads[face, np.arange(tip)] = 1.0
    factor = splu(k[index][:, index].tocsc(), permc_spec="MMD_AT_PLUS_A")
    compliance = factor.solve(loads)[face]
    spacing = np.diff(x[:tip + 1])
    weights = spacing / 2
    weights[1:] += spacing[:-1] / 2
    return x[:tip], weights, (compliance + compliance.T) / 2


def driving_factor(weights, compliance):
    return plane_strain(GAN) * weights @ compliance @ weights


# Surface roller: compare with the exact elliptical opening
xr, wr, cr = crack_compliance(GAN, GAN, surface_roller=True)
z_roller = driving_factor(wr, cr)
ellipse = 2 * np.sqrt(1 - xr**2) / plane_strain(GAN)
assert abs(z_roller / (np.pi / 2) - 1) < 0.01
middle = xr < 0.9
assert np.max(np.abs((cr @ wr)[middle] / ellipse[middle] - 1)) < 0.015

# Free surface: opening area against average of squared stress intensity
xu, wu, cu = crack_compliance(GAN, GAN)
z_uniform = driving_factor(wu, cu)
shape = (cu @ wu) * plane_strain(GAN) / (2 * np.sqrt(1 - xu**2))
near = (1 - xu > 0.02) & (1 - xu < 0.25)
k_factor = np.polyfit(1 - xu[near], shape[near], 2)[-1]
z_from_k = np.pi * k_factor**2 / 2
assert abs(z_from_k / z_uniform - 1) < 0.025
assert z_uniform > z_roller

_, ws, cs = crack_compliance(GAN, SI)
_, wa, ca = crack_compliance(GAN, SAPPHIRE)
z_si, z_sapphire = driving_factor(ws, cs), driving_factor(wa, ca)
assert z_si > z_uniform > z_sapphire


def contact_opening(weights, compliance, stress):
    """Minimize elastic energy while forbidding overlap of crack faces."""
    upper = cholesky(np.linalg.inv(compliance))
    target = solve_triangular(upper, stress * weights, trans="T")
    return nnls(upper, target)[0]


def film_stress(sub, cooling=DT):
    return biaxial(GAN) * (GAN["alpha"] - sub["alpha"]) * cooling


s_si, s_sap = film_stress(SI), film_stress(SAPPHIRE)
open_si = contact_opening(ws, cs, s_si)
open_sap = contact_opening(wa, ca, s_sap)
assert np.allclose(open_si, s_si * cs @ ws, rtol=1e-5, atol=1e-10)
assert np.max(open_sap) < 1e-10 * np.max(open_si)


def cooled_bilayer(sub, h, H, cooling=DT):
    """Energy minimum over stretch and curvature; stresses in GPa.
    Returns film mean, film top and substrate interface stress."""
    gauss, gw = np.polynomial.legendre.leggauss(4)
    zf, zs = h / H * (gauss + 1) / 2, (gauss - 1) / 2
    z = np.concatenate((zf, zs))
    weight = np.sqrt(np.concatenate((gw * h / H * biaxial(GAN),
                                     gw * biaxial(sub))))
    thermal = -cooling * np.repeat([GAN["alpha"], sub["alpha"]], 4)
    design = np.stack((np.ones(8), z), axis=1)
    e0, kap = np.linalg.lstsq(design * weight[:, None], thermal * weight,
                              rcond=None)[0]
    mf = biaxial(GAN)
    shift = GAN["alpha"] * cooling
    return (mf * (e0 + kap * h / H / 2 + shift),
            mf * (e0 + kap * h / H + shift),
            biaxial(sub) * (e0 + sub["alpha"] * cooling))


for sub, thin in ((SI, s_si), (SAPPHIRE, s_sap)):
    assert abs(cooled_bilayer(sub, 1e-4, 1.0)[0] / thin - 1) < 0.002
    m = biaxial(GAN) / biaxial(sub)
    for eta in (0.01, 0.2, 0.5, 0.9):
        q = 1 + 4*m*eta + 6*m*eta**2 + 4*m*eta**3 + m**2*eta**4
        top = thin * (1 - 3*m*eta**2 - 2*m*eta**3) / q
        below = -thin * eta * (4 + 3*eta + m*eta**3) / q
        _, top_num, below_num = cooled_bilayer(sub, eta, 1.0)
        assert abs(top - top_num) < 1e-9 and abs(below - below_num) < 1e-9

reversal = brentq(lambda h: cooled_bilayer(SAPPHIRE, h, SAPPHIRE_UM)[1],
                  10, 425)
m_sap = biaxial(GAN) / biaxial(SAPPHIRE)
eta_zero = brentq(lambda e: 1 - 3*m_sap*e**2 - 2*m_sap*e**3, 0, 2)
assert abs(reversal / SAPPHIRE_UM - eta_zero) < 1e-7


# GPa^2 * um / GPa = 1000 J/m^2
def release_rate(z, stress, h):
    return 1e3 * z * stress**2 * h / plane_strain(GAN)


def critical_um(z, stress):
    return GAMMA * plane_strain(GAN) / (1e3 * z * stress**2)


limit = np.sqrt(GAMMA * plane_strain(GAN) / (1e3 * z_si * FILM_UM))
limit_sap = np.sqrt(GAMMA * plane_strain(GAN) / (1e3 * z_sapphire * FILM_UM))
cool_crack = limit / (biaxial(GAN) * (GAN["alpha"] - SI["alpha"]))
cool_bent = brentq(lambda c: release_rate(
    z_si, cooled_bilayer(SI, FILM_UM, SI_UM, c)[0], FILM_UM) - GAMMA, 1, 2000)
assert abs(cool_bent / cool_crack - 1) < 0.04
assert critical_um(z_si, s_si) < FILM_UM and cool_crack < DT

# Clamped strip buckling by polynomial energy minimization, for shapes that
# are uniform along the strip
basis = [Polynomial([1, 0, -1])**2 * Polynomial([0, 1])**(2*k)
         for k in range(5)]


def overlap(p, q):
    integral = (p * q).integ()
    return integral(1) - integral(-1)


bend = [[overlap(p.deriv(2), q.deriv(2)) for q in basis] for p in basis]
axial = [[overlap(p.deriv(), q.deriv()) for q in basis] for p in basis]
buckle = eigh(bend, axial, eigvals_only=True)[0]
assert abs(buckle / np.pi**2 - 1) < 1e-6
half_width = FILM_UM * np.pi * np.sqrt(plane_strain(GAN) / (12 * abs(s_sap)))

# Rough hexagonal GaN stiffnesses (GPa), to size the isotropic error in M_f
# (the effect of anisotropy on crack opening is not included)
c11, c12, c13, c33 = 390.0, 145.0, 106.0, 398.0
m_hex = c11 + c12 - 2 * c13**2 / c33
finite = 100 * (1 / (1 - GAN["alpha"] * DT) - 1)
exact = ((1 - SI["alpha"]*DT) / (1 - GAN["alpha"]*DT) - 1)
assert abs(exact / ((GAN["alpha"]-SI["alpha"])*DT) - 1 - finite/100) < 1e-10

print(f"Growth, room temperature: {T_GROWTH:.0f}, {T_ROOM:.0f} C")
print(f"Cooling interval: {DT:.0f} K")
print(f"Film thickness: {FILM_UM:.1f} um; fracture energy: {GAMMA:.1f} J/m^2")
print(f"Substrates Si, sapphire: {SI_UM:.0f}, {SAPPHIRE_UM:.0f} um")
for name, mat in (("GaN", GAN), ("Si", SI), ("Sapphire", SAPPHIRE)):
    print(f"{name}: E = {mat['E']:.0f} GPa, nu = {mat['nu']:.3f}, "
          f"mean alpha = {mat['alpha']*1e6:.1f}e-6 /K")
    print(f"{name}: M = {biaxial(mat):.1f} GPa, "
          f"Ep = {plane_strain(mat):.1f} GPa, period = {mat['a']:.4f} nm")
for name, sub, stress, H in (("Si", SI, s_si, SI_UM),
                             ("Sapphire", SAPPHIRE, s_sap, SAPPHIRE_UM)):
    misfit = sub["a"] / GAN["a"] - 1
    mean, _, below = cooled_bilayer(sub, FILM_UM, H)
    print(f"{name}: thermal film strain = {100*stress/biaxial(GAN):+.4f} %")
    print(f"{name}: thermal film stress = {stress:+.3f} GPa")
    print(f"{name}: coherent lattice strain = {100*misfit:+.1f} %, "
          f"linear stress = {biaxial(GAN)*misfit:+.0f} GPa")
    print(f"{name}: mean film stress with bending = {mean:+.3f} GPa "
          f"(change in size {100*(mean/stress-1):+.2f} %)")
    print(f"{name}: substrate stress at interface = {1e3*below:+.1f} MPa")
print(f"Z with surface roller: computed {z_roller:.3f}, exact {np.pi/2:.3f}")
print(f"Z, uniform solid: from area {z_uniform:.3f}, from K {z_from_k:.3f}")
print(f"K/(stress*sqrt(pi*h)), uniform solid: {k_factor:.3f}")
print(f"Z for GaN on Si: {z_si:.3f}; on sapphire: {z_sapphire:.3f}")
print(f"Si: G of channel crack = {release_rate(z_si, s_si, FILM_UM):.2f} J/m^2")
print(f"Si: critical thickness = {critical_um(z_si, s_si):.2f} um")
print(f"Si: same with uniform-solid Z = {critical_um(z_uniform, s_si):.2f} um")
print(f"Si: stress limit for this film = {limit:.3f} GPa")
print(f"Si: cooling to reach limit = {cool_crack:.0f} K, "
      f"at {T_GROWTH-cool_crack:.0f} C")
print(f"Si: same with bending = {cool_bent:.0f} K")
print(f"Si: growth strain to stay at limit = "
      f"{100*(limit-s_si)/biaxial(GAN):+.4f} %")
for change in (-0.5e-6, 0.5e-6):
    varied = biaxial(GAN) * (GAN["alpha"] - SI["alpha"] + change) * DT
    print(f"Si: critical thickness, mismatch {change*1e6:+.1f}e-6 /K = "
          f"{critical_um(z_si, varied):.2f} um")
print(f"Crack mouth opening on Si: {2e3*FILM_UM*open_si[0]:.1f} nm")
print(f"Crack mouth opening on sapphire: {2e3*FILM_UM*open_sap[0]:.1f} nm")
print(f"Sapphire, stress sign reversed: critical thickness = "
      f"{critical_um(z_sapphire, s_sap):.2f} um")
print(f"Sapphire: tensile growth stress limit = {limit_sap:.3f} GPa, "
      f"strain = {100*limit_sap/biaxial(GAN):.4f} %")
print(f"Sapphire: debond half-width for buckling = {half_width:.1f} um")
print(f"Sapphire: film top turns tensile above {reversal:.0f} um, "
      f"h/H = {eta_zero:.3f}")
print(f"GaN hexagonal biaxial modulus = {m_hex:.1f} GPa "
      f"({100*(m_hex/biaxial(GAN)-1):+.1f} % from isotropic)")
print(f"Finite-length correction to thermal strain = {finite:+.2f} %")
print("verified")
```

Output:

```
Growth, room temperature: 1050, 25 C
Cooling interval: 1025 K
Film thickness: 2.0 um; fracture energy: 4.0 J/m^2
Substrates Si, sapphire: 675, 430 um
GaN: E = 320 GPa, nu = 0.320, mean alpha = 5.6e-6 /K
GaN: M = 470.6 GPa, Ep = 356.5 GPa, period = 0.3189 nm
Si: E = 169 GPa, nu = 0.262, mean alpha = 3.8e-6 /K
Si: M = 229.0 GPa, Ep = 181.5 GPa, period = 0.3840 nm
Sapphire: E = 430 GPa, nu = 0.280, mean alpha = 7.5e-6 /K
Sapphire: M = 597.2 GPa, Ep = 466.6 GPa, period = 0.2747 nm
Si: thermal film strain = +0.1845 %
Si: thermal film stress = +0.868 GPa
Si: coherent lattice strain = +20.4 %, linear stress = +96 GPa
Si: mean film stress with bending = +0.848 GPa (change in size -2.39 %)
Si: substrate stress at interface = -10.1 MPa
Sapphire: thermal film strain = -0.1948 %
Sapphire: thermal film stress = -0.916 GPa
Sapphire: coherent lattice strain = -13.9 %, linear stress = -65 GPa
Sapphire: mean film stress with bending = -0.903 GPa (change in size -1.45 %)
Sapphire: substrate stress at interface = +16.9 MPa
Z with surface roller: computed 1.567, exact 1.571
Z, uniform solid: from area 1.972, from K 1.931
K/(stress*sqrt(pi*h)), uniform solid: 1.109
Z for GaN on Si: 2.664; on sapphire: 1.807
Si: G of channel crack = 11.27 J/m^2
Si: critical thickness = 0.71 um
Si: same with uniform-solid Z = 0.96 um
Si: stress limit for this film = 0.517 GPa
Si: cooling to reach limit = 611 K, at 439 C
Si: same with bending = 626 K
Si: growth strain to stay at limit = -0.0746 %
Si: critical thickness, mismatch -0.5e-6 /K = 1.36 um
Si: critical thickness, mismatch +0.5e-6 /K = 0.43 um
Crack mouth opening on Si: 37.7 nm
Crack mouth opening on sapphire: 0.0 nm
Sapphire, stress sign reversed: critical thickness = 0.94 um
Sapphire: tensile growth stress limit = 0.628 GPa, strain = 0.1335 %
Sapphire: debond half-width for buckling = 35.8 um
Sapphire: film top turns tensile above 239 um, h/H = 0.556
GaN hexagonal biaxial modulus = 478.5 GPa (+1.7 % from isotropic)
Finite-length correction to thermal strain = +0.58 %
verified
```
